\section*{The orbital-minimization Hessian and the conditioning window for eta}

\section{Three descents to one energy}

A model with three doubly occupied levels at $-7$, $-6$ and $-5$ eV and five empty levels at $-1$, $1$, $4$, $7$ and $11$ eV has the band energy $2(-7-6-5)=-36$ eV. Started close to the occupied orbitals, steepest descent on the orbital-minimization functional finds this energy without orthonormalizing the orbitals. The functional contains an adjustable energy shift $\eta$, which must not lie below the highest occupied level if the occupied orbitals are to be a minimum, and which does not affect the value $-36$ eV. Yet, from the same starting orbitals near the minimum, reducing the gradient norm by a factor $10^8$ takes 80 steps for $\eta=-4.5$ eV, 40 steps for $\eta=-3$ eV and 159 steps for $\eta=11$ eV. In each run the step length is the fixed one that makes the slowest mode contract fastest for that $\eta$, as derived in the last section. The difference must therefore come from the curvature of the functional.

\section{Setting and theorem}

Let $h$ be a fixed real symmetric one-electron matrix in an orthonormal basis of $M$ functions, with eigenvalues $\varepsilon_1\le\dots\le\varepsilon_M$. The lowest $n$ levels, $1\le n<M$, are doubly occupied. Indices $i,j$ denote occupied levels and $a$ denotes empty ones. Four energies describe the spectrum:
\begin{align}
g&=\varepsilon_{n+1}-\varepsilon_n>0, & W&=\varepsilon_M-\varepsilon_1,\nonumber\\
w&=\varepsilon_n-\varepsilon_1, & v&=\varepsilon_M-\varepsilon_{n+1}.
\end{align}
They are the gap, the total width, the occupied width and the virtual width, so $W=w+g+v$.

The orbitals are the columns of a real $M\times n$ matrix $C$ with no constraint on its entries. With $S=C^TC$, the functional is
\begin{equation}
\Omega[C]=2\,\mathrm{Tr}\big[(2I-S)\,C^T(h-\eta)C\big]+2\eta n .
\label{eq:omega}
\end{equation}
The leading 2 counts spin. The factor $2I-S$ is the inverse overlap $S^{-1}$ expanded to first order about $S=I$. Collecting the terms with $\eta$ shows what the parameter does:
\begin{equation}
-2\eta\,\mathrm{Tr}[(2I-S)S]+2\eta\,\mathrm{Tr}\,I
=2\eta\,\mathrm{Tr}[(I-S)^2].
\label{eq:penalty}
\end{equation}
Thus $\eta$ multiplies a measure of non-orthonormality, which vanishes when $S=I$.

Let $C_0$ be any orthonormal basis of the occupied space. The Hessian $\mathcal H$ at $C_0$ is defined by
\begin{equation}
\Omega[C_0+X]=\Omega[C_0]+\tfrac12\langle X,\mathcal H X\rangle+O(X^3),
\qquad \langle X,X'\rangle=\mathrm{Tr}(X^TX'),
\end{equation}
where the absence of a linear term is proved below. When no eigenvalue is negative, $\kappa$ denotes the largest eigenvalue divided by the smallest non-zero one. The reference value $\kappa_0$ is the same ratio for the explicitly orthonormalized energy
\begin{equation}
E_\perp[C]=2\,\mathrm{Tr}[S^{-1}C^ThC].
\end{equation}

\paragraph{Theorem.} Under these assumptions the following statements hold.

(a) The eigenvalues of $\mathcal H$ are
\begin{align}
\lambda_{ai}&=4(\varepsilon_a-\varepsilon_i)
&&\text{occupied-virtual, } n(M-n)\text{ modes},\label{eq:ov}\\
\lambda_{ij}&=8(2\eta-\varepsilon_i-\varepsilon_j),\ i\le j
&&\text{overlap-changing, } \tfrac12n(n+1)\text{ modes},\label{eq:ol}\\
\lambda&=0 &&\text{rotations, } \tfrac12n(n-1)\text{ modes}.
\end{align}

(b) The reference is $\kappa_0=W/g$. For $\eta>\varepsilon_n$ one has $\kappa\ge\kappa_0$, with equality if and only if
\begin{equation}
\varepsilon_n+\frac g4\ \le\ \eta\ \le\ \varepsilon_1+\frac W4 .
\label{eq:window}
\end{equation}
Such an $\eta$ exists if and only if $v\ge3w$.

(c) Among all $\eta>\varepsilon_n$, the choice $\eta=\varepsilon_n+g/4$ minimizes $\kappa$ whether or not the window exists. If it does not exist, the minimum is $1+4w/g$.

(d) For $\eta<\varepsilon_M$, which includes the whole window, $\Omega$ is unbounded below. For $\eta\ge\varepsilon_M$ its global minimum is $2\sum_i\varepsilon_i$, and the smallest $\kappa$ in that range is $4\kappa_0$.

\section{Coordinates and the second-order expansion}

\paragraph{Lemma 1.} Let the columns of $V_o$ and $V_v$ be the occupied and virtual eigenvectors, and let $C_0=V_oU$ with $U$ orthogonal. Every $C$ can be written as
\begin{equation}
C=[V_o(I+Y)+V_vZ]\,U,
\label{eq:coords}
\end{equation}
with $Y$ of size $n\times n$ and $Z$ of size $(M-n)\times n$. The squared norm of $X=C-C_0$ is $\sum_{ij}Y_{ij}^2+\sum_{ai}Z_{ai}^2$, and $\Omega$ does not depend on $U$.

\emph{Proof.} The columns of $V_o$ and $V_v$ together form a complete orthonormal basis, so $CU^T$ has a unique expansion of the stated form. Since $X=(V_oY+V_vZ)U$,
\begin{equation}
\mathrm{Tr}(X^TX)=\mathrm{Tr}[U^T(Y^TY+Z^TZ)U]=\mathrm{Tr}(Y^TY)+\mathrm{Tr}(Z^TZ).
\end{equation}
Replacing $C$ by $CU$ turns $S$ into $U^TSU$ and $C^T(h-\eta)C$ into $U^TC^T(h-\eta)CU$. The factors $UU^T=I$ cancel inside the trace, so $\Omega[CU]=\Omega[C]$. $\square$

The entries of $Y$ and $Z$ are therefore Cartesian coordinates, and $U=I$ may be used in the expansion.

\paragraph{Lemma 2.} The value at $C_0$ is $\Omega[C_0]=2\sum_i\varepsilon_i$, the first-order term vanishes for every $\eta$, and the second-order term is
\begin{equation}
\Omega_2=2\sum_{ai}(\varepsilon_a-\varepsilon_i)Z_{ai}^2
+2\sum_{ij}\Big(\eta-\frac{\varepsilon_i+\varepsilon_j}{2}\Big)(Y_{ij}+Y_{ji})^2 .
\label{eq:second}
\end{equation}

\emph{Proof.} Put $A=h-\eta$, and let $\alpha$ and $\beta$ be the diagonal matrices with entries $\alpha_i=\varepsilon_i-\eta$ and $\beta_a=\varepsilon_a-\eta$. Because $A$ does not couple $V_o$ to $V_v$,
\begin{align}
C^TAC&=(I+Y^T)\alpha(I+Y)+Z^T\beta Z\nonumber\\
&=\alpha+(\alpha Y+Y^T\alpha)+(Y^T\alpha Y+Z^T\beta Z),\\
2I-S&=I-(Y+Y^T)-(Y^TY+Z^TZ).
\end{align}
The zeroth-order term of the product has trace $\mathrm{Tr}\,\alpha$, so $\Omega[C_0]=2\sum_i(\varepsilon_i-\eta)+2\eta n=2\sum_i\varepsilon_i$. The first-order term is
\begin{equation}
\mathrm{Tr}(\alpha Y+Y^T\alpha)-\mathrm{Tr}[(Y+Y^T)\alpha]=0
\end{equation}
by cyclicity of the trace. The second-order term is
\begin{align}
\tfrac12\Omega_2={}&\mathrm{Tr}(Y^T\alpha Y)+\mathrm{Tr}(Z^T\beta Z)
-\mathrm{Tr}[(Y+Y^T)(\alpha Y+Y^T\alpha)]\nonumber\\
&-\mathrm{Tr}[(Y^TY+Z^TZ)\alpha].
\end{align}
The part with $Z$ is $\sum_{ai}(\beta_a-\alpha_i)Z_{ai}^2=\sum_{ai}(\varepsilon_a-\varepsilon_i)Z_{ai}^2$, in which $\eta$ cancels. For the part with $Y$, the individual traces are
\begin{align}
\mathrm{Tr}(Y^T\alpha Y)&=\mathrm{Tr}(YY^T\alpha)=\sum_{ij}\alpha_iY_{ij}^2,\\
\mathrm{Tr}(Y^TY\alpha)&=\sum_{ij}\alpha_jY_{ij}^2,\\
\mathrm{Tr}(Y\alpha Y)&=\sum_{ij}\alpha_jY_{ij}Y_{ji},\\
\mathrm{Tr}(Y^TY^T\alpha)&=\sum_{ij}\alpha_iY_{ij}Y_{ji}.
\end{align}
The product $(Y+Y^T)(\alpha Y+Y^T\alpha)$ contains $Y\alpha Y$, $YY^T\alpha$, $Y^T\alpha Y$ and $Y^TY^T\alpha$, once each. The sum is therefore
\begin{align}
&\sum_{ij}\big[(\alpha_i-2\alpha_i-\alpha_j)Y_{ij}^2-(\alpha_i+\alpha_j)Y_{ij}Y_{ji}\big]\nonumber\\
&\qquad=-\sum_{ij}(\alpha_i+\alpha_j)\big(Y_{ij}^2+Y_{ij}Y_{ji}\big)\nonumber\\
&\qquad=-\frac12\sum_{ij}(\alpha_i+\alpha_j)(Y_{ij}+Y_{ji})^2 .
\end{align}
The last line averages the sum with its copy in which $i$ and $j$ are exchanged. Inserting $\alpha_i+\alpha_j=\varepsilon_i+\varepsilon_j-2\eta$ and multiplying by 2 gives \eqref{eq:second}. $\square$

\section{The three families of modes}

\emph{Proof of (a).} Along a normalized mode with amplitude $q$, $\Omega_2=\frac12\lambda q^2$, so each eigenvalue is twice the coefficient of $q^2$.

A single entry $Z_{ai}=q$ mixes an empty level into an occupied one. Its coefficient is $2(\varepsilon_a-\varepsilon_i)$, which gives \eqref{eq:ov}.

A diagonal entry $Y_{ii}=q$ changes the norm of one orbital. Then $(Y_{ii}+Y_{ii})^2=4q^2$, the coefficient is $8(\eta-\varepsilon_i)$, and the eigenvalue is $16(\eta-\varepsilon_i)$. For $i<j$, the normalized symmetric mode $Y_{ij}=Y_{ji}=q/\sqrt2$ makes two orbitals overlap. Here $(Y_{ij}+Y_{ji})^2=2q^2$ occurs twice in the sum, once for $(i,j)$ and once for $(j,i)$. The coefficient is $8[\eta-(\varepsilon_i+\varepsilon_j)/2]$ and the eigenvalue is $8(2\eta-\varepsilon_i-\varepsilon_j)$. Both cases are contained in \eqref{eq:ol}.

The antisymmetric mode $Y_{ij}=-Y_{ji}=q/\sqrt2$ has $Y_{ij}+Y_{ji}=0$ and eigenvalue zero. These modes are mutually orthogonal and diagonalize \eqref{eq:second}. Their number is $n(M-n)+n^2=nM$, the number of variables. $\square$

\paragraph{Remark on the factor four.} Scaling one normalized eigenvector by $1+q$ makes its squared norm $x=(1+q)^2$. The corresponding term of \eqref{eq:omega} is $2(2x-x^2)(\varepsilon_i-\eta)$, and $2x-x^2=1-(x-1)^2\approx1-4q^2$. The overlap changes by $2q$ and enters squared. This is why an overlap mode has the stiffness $16(\eta-\varepsilon_i)$, whereas an occupied-virtual mode has four times an energy difference.

\paragraph{Remark on stability.} If $\eta<\varepsilon_n$, the mode with $i=j=n$ has negative curvature and $C_0$ is a saddle point. In the example, $\eta=-5.2$ eV gives $16(-5.2+5)=-3.2$ eV. At $\eta=\varepsilon_n$ the norm of the highest occupied orbital costs no energy. Hence $\eta>\varepsilon_n$ is required below.

\paragraph{Remark on the zero modes.} For antisymmetric $K$ the matrix $e^{sK}$ is orthogonal, so $\Omega[Ce^{sK}]=\Omega[C]$ for all $s$. Differentiating at $s=0$ gives $\langle\nabla\Omega[C],CK\rangle=0$ at every $C$. The gradient never points along an occupied rotation, and a descent method need not converge in that direction. This justifies leaving the zero eigenvalues out of $\kappa$. The argument needs $CU$ to be an allowed set of orbitals. If each orbital is confined to its own localization region, as in linear-scaling calculations, $CU$ generally violates the confinement and the theorem does not apply as it stands.

\section{The window}

\paragraph{Lemma 3.} The Hessian of $E_\perp$ at $C_0$ has the eigenvalues $4(\varepsilon_a-\varepsilon_i)$ and $n^2$ zeros, so $\kappa_0=W/g$.

\emph{Proof.} Replacing $C$ by $CG$ with $G$ invertible turns $S^{-1}$ into $G^{-1}S^{-1}G^{-T}$ and $C^ThC$ into $G^TC^ThCG$, which leaves $E_\perp$ unchanged. For small $Y$ one may therefore remove the factor $I+Y$ from \eqref{eq:coords} and use $V_o+V_vT$ with $T=Z(I+Y)^{-1}$, which equals $Z$ to first order. Let $e_o$ and $e_v$ be the diagonal matrices of occupied and virtual levels. Then
\begin{align}
E_\perp&=2\,\mathrm{Tr}[(I+T^TT)^{-1}(e_o+T^Te_vT)]\nonumber\\
&=2\sum_i\varepsilon_i+2\sum_{ai}(\varepsilon_a-\varepsilon_i)Z_{ai}^2+O(X^3).
\end{align}
Doubling the coefficients gives the eigenvalues. The largest is $4W$, the smallest non-zero one is $4g$, and all $n^2$ directions in $Y$ are flat. $\square$

\emph{Proof of (b).} The occupied-virtual eigenvalues of $\Omega$ extend from $4g$ to $4W$. The overlap eigenvalues extend from $16(\eta-\varepsilon_n)$ to $16(\eta-\varepsilon_1)$. After division by 4,
\begin{equation}
\kappa(\eta)=\frac{\max[\,W,\ 4(\eta-\varepsilon_1)\,]}{\min[\,g,\ 4(\eta-\varepsilon_n)\,]} .
\label{eq:kappa}
\end{equation}
The numerator is at least $W$ and the denominator at most $g$, so $\kappa\ge W/g$. Equality requires both $4(\eta-\varepsilon_n)\ge g$ and $4(\eta-\varepsilon_1)\le W$, which is \eqref{eq:window}. The lower edge does not exceed the upper one when
\begin{equation}
4w+g\le W=w+g+v\quad\Longleftrightarrow\quad v\ge3w .\qquad\square
\end{equation}

The two edges have different meanings. Below the lower edge, the norm of the highest occupied orbital is softer than the lowest excitation. Above the upper edge, the norm of the deepest orbital is stiffer than the highest excitation. Inside the window all overlap eigenvalues lie between the extreme occupied-virtual ones and do not affect $\kappa$.

\emph{Proof of (c).} If the window exists, its lower edge gives $\kappa_0$, the smallest possible value. If it does not, then $3w>v\ge0$, so $w>0$, and the upper edge $\eta_U=\varepsilon_1+W/4$ lies below $\eta_L=\varepsilon_n+g/4$. For $\eta>\varepsilon_n$, \eqref{eq:kappa} becomes
\begin{equation}
\kappa=
\begin{cases}
W/[4(\eta-\varepsilon_n)], & \eta\le\eta_U,\\
1+w/(\eta-\varepsilon_n), & \eta_U\le\eta\le\eta_L,\\
4(\eta-\varepsilon_1)/g, & \eta\ge\eta_L.
\end{cases}
\end{equation}
The first range may be empty. The first two expressions decrease with $\eta$ and the third increases, so the minimum is at $\eta_L$. There $\eta_L-\varepsilon_1=w+g/4$, and $\kappa=1+4w/g$. $\square$

\paragraph{Limiting cases.} For a single orbital, or for degenerate occupied levels, $w=0$ and the window always exists. When $g\to0$ at fixed $W$, $\kappa_0$ diverges, and no $\eta$ can help because $\kappa\ge\kappa_0$. The choice $\varepsilon_n+g/4$ is always optimal, and it is the only optimum when $v\le3w$. It lies one quarter of the way up the gap and depends only on the two levels that bound it. Whether $v\ge3w$ holds for a real spectrum depends on the basis and on the treatment of core levels. For the Hartree-Fock levels of water with all electrons, $w\approx20$ hartree while $v\approx4$ hartree in cc-pVDZ and $13$ hartree in cc-pVTZ, so no window exists. With the core level left out, $w\approx0.8$ hartree and the window exists in both bases. The theorem treats $h$ as fixed and does not cover the response terms of a self-consistent Hamiltonian.

\section{Local and global minima}

\emph{Proof of (d).} The upper edge $\varepsilon_1+W/4$ lies below $\varepsilon_M=\varepsilon_1+W$. For $\eta<\varepsilon_M$, let one orbital be $t$ times the top eigenvector and the others be occupied eigenvectors. That orbital contributes
\begin{equation}
2(2-t^2)\,t^2(\varepsilon_M-\eta),
\label{eq:run}
\end{equation}
which tends to $-\infty$ as $t\to\infty$, while the other terms stay fixed.

For $\eta\ge\varepsilon_M$ the matrix $B=\eta-h$ has no negative eigenvalue. With $P=CC^T$ one has $CSC^T=P^2$, and therefore
\begin{equation}
\Omega=-2\,\mathrm{Tr}[B(2P-P^2)]+2\eta n .
\end{equation}
An eigenvalue $p$ of $P$ gives $2p-p^2=1-(1-p)^2\le1$, and $p=0$ gives zero. So $2P-P^2\le\Pi$, where $\Pi$ projects on the range of $P$ and has rank $r\le n$. In the eigenbasis of $B$, $\mathrm{Tr}(B\Pi)$ is a sum of eigenvalues of $B$ with weights between 0 and 1 that add up to $r$. It cannot exceed the sum of the $n$ largest eigenvalues, $\sum_i(\eta-\varepsilon_i)$. Hence
\begin{equation}
\Omega\ge-2\sum_i(\eta-\varepsilon_i)+2\eta n=2\sum_i\varepsilon_i ,
\end{equation}
and $C_0$ attains the bound.

In this range $4(\eta-\varepsilon_1)\ge4W$, and $4(\eta-\varepsilon_n)>g$ because $\varepsilon_M-\varepsilon_n\ge g$. Equation \eqref{eq:kappa} gives $\kappa=4(\eta-\varepsilon_1)/g$, whose smallest value, at $\eta=\varepsilon_M$, is $4W/g=4\kappa_0$. $\square$

The best conditioning and a functional bounded below thus exclude each other. An $\eta$ in the window is suited to starting orbitals close to an orthonormal basis of the occupied space. Closeness to the space alone is not enough. In the example with $\eta=-3$ eV, descent with very small steps runs away if the highest occupied orbital has norm 3 and is tilted by 0.05 rad toward the top level, while with norm 1 a tilt of 0.3 rad still converges. A lower bound on $\Omega$ does not protect a fixed step either. Scaling the deepest orbital by $t$, one step of length $s$ gives $t\to t+8s(\eta-\varepsilon_1)(t-t^3)$. For $\eta=11$ eV and the step $s=2/304$ eV$^{-1}$ of the last section, $t=2$ goes to $-3.68$ and the iteration diverges.

\section{From curvature to step counts}

Varying $C$ in \eqref{eq:omega}, with $A=h-\eta$ and both $S$ and $C^TAC$ symmetric, gives
\begin{equation}
\delta\Omega=4\,\mathrm{Tr}[\delta C^TAC(2I-S)]-4\,\mathrm{Tr}[\delta C^TC(C^TAC)],
\end{equation}
so that $\nabla\Omega=8AC-4ACS-4C(C^TAC)$. Near the minimum $\nabla\Omega\approx\mathcal HX$, and a descent step of length $s$ multiplies the component with eigenvalue $\lambda$ by $1-s\lambda$. The largest factor in magnitude over the non-zero modes is smallest when the two extreme eigenvalues give opposite values, $1-s\lambda_{\min}=-(1-s\lambda_{\max})$. This yields
\begin{equation}
s=\frac{2}{\lambda_{\min}+\lambda_{\max}},\qquad
\rho=1-s\lambda_{\min}=\frac{\kappa-1}{\kappa+1}.
\label{eq:rate}
\end{equation}

For the opening example $g=4$ eV, $W=18$ eV, $w=2$ eV and $v=12$ eV. Since $12\ge3\times2$, the window exists:
\begin{equation}
-5+\tfrac44=-4.0\ \text{eV}\ \le\eta\le\ -7+\tfrac{18}{4}=-2.5\ \text{eV},
\qquad \kappa_0=\tfrac{18}{4}=4.5 .
\end{equation}
The occupied-virtual eigenvalues run from $4\times4=16$ eV to $4\times18=72$ eV. The three descents differ as follows.

At $\eta=-3$ eV the overlap eigenvalues run from $16\times2=32$ eV to $16\times4=64$ eV, inside the occupied-virtual range. So $\kappa=72/16=4.5$ and $\rho=3.5/5.5=0.636$.

At $\eta=-4.5$ eV the softest overlap mode drops to $16\times0.5=8$ eV. So $\kappa=72/8=9$ and $\rho=8/10=0.800$.

At $\eta=11$ eV the stiffest overlap mode rises to $16\times18=288$ eV. So $\kappa=288/16=18$ and $\rho=17/19=0.895$.

The contraction factors measured in the descents agree with these values to the digits given. In the quadratic regime the gradient norm after $k$ steps is at most $\rho^k$ times its initial value. A reduction by $10^8$ then needs at most $\ln10^8/|\ln\rho|$ steps, rounded up: 41, 83 and 166. The observed 40, 80 and 159 lie slightly below, since part of the initial gradient belongs to modes that decay faster. These counts belong to one random displacement of norm 0.01. Other random displacements of that size change them by up to about ten percent, and a displacement along the softest or the stiffest mode needs the full 41, 83 and 166 steps.

The price of the window is visible in \eqref{eq:run}. With $\eta=-3$ eV and $t=3$, one runaway orbital contributes $2(2-9)\times9\times14=-1764$ eV. The remaining orbitals, at $-6$ and $-5$ eV, contribute $2(-3-2)=-10$ eV, and $2\eta n=-18$ eV. The total of $-1792$ eV is far below the local minimum at $-36$ eV.

If the five virtual levels are instead $-1$, $0$, $1$, $2$ and $3$ eV, then $W=10$ eV and $v=4$ eV, less than $3w=6$ eV. The edges cross: the lower one is $-4.0$ eV and the upper one $-4.5$ eV. The reference is $\kappa_0=2.5$, while the best attainable value is $1+4\times2/4=3$, at $\eta=-4.0$ eV. Moving to $-4.5$ or $-3.5$ eV raises it to 5 or 3.5. With a top level of 5 eV, $v=6$ eV meets the condition with equality, and the window shrinks to the single point $-4.0$ eV.

The numerical check builds the Hessians from values of the functional alone, tests every mode, and finds the window edges of the first spectrum by bisection.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Occupied levels (eV): [-7. -6. -5.]
Wide virtual levels (eV): [-1.  1.  4.  7. 11.]
Basis size M = 8, occupied orbitals n = 3
Mode counts: occ-virt 15, overlap 6, rotation 3
Minimum value of Omega = -36.000 eV
Hessian eigenvalues at eta = -3.00 eV, in eV:
  occ-virt, i=1: 24.000 32.000 44.000 56.000 72.000
  occ-virt, i=2: 20.000 28.000 40.000 52.000 68.000
  occ-virt, i=3: 16.000 24.000 36.000 48.000 64.000
  overlap (1,1): 64.000
  overlap (1,2): 56.000
  overlap (1,3): 48.000
  overlap (2,2): 48.000
  overlap (2,3): 40.000
  overlap (3,3): 32.000
Lowest Hessian eigenvalue at eta = -5.20 eV: -3.200 eV
[wide] top level 11.00 eV, gap 4.00 eV, W 18.00 eV, w 2.00 eV, v 12.00 eV
  lower edge -4.000 eV, upper edge -2.500 eV, reference kappa0 4.500
  kappa at lower edge 4.500, at eta = top level 18.000
  edges found by bisection -4.000 and -2.500 eV
  kappa at eta (eV): -4.5: 9.000, -3.5: 4.500, -3.0: 4.500, 0.0: 7.000
[narrow] top level 3.00 eV, gap 4.00 eV, W 10.00 eV, w 2.00 eV, v 4.00 eV
  lower edge -4.000 eV, upper edge -4.500 eV, reference kappa0 2.500
  kappa at lower edge 3.000, at eta = top level 10.000
  best eta found by scan -4.000 eV
  kappa at eta (eV): -4.5: 5.000, -3.5: 3.500, -3.0: 4.000, 0.0: 7.000
[borderline] top level 5.00 eV, gap 4.00 eV, W 12.00 eV, w 2.00 eV, v 6.00 eV
  lower edge -4.000 eV, upper edge -4.000 eV, reference kappa0 3.000
  kappa at lower edge 3.000, at eta = top level 12.000
  kappa at eta (eV): -4.5: 6.000, -3.5: 3.500, -3.0: 4.000, 0.0: 7.000
Omega with one orbital = 3.0 x top eigenvector, eta = -3.00 eV: -1792.000 eV
Lowest Omega from random starts, eta = 11.00 eV: -36.000 eV
Steepest descent until the gradient norm has fallen by 1e8:
  eta -4.50 eV: kappa 9.000, steps 80, contraction 0.8000, predicted 0.8000
  eta -3.00 eV: kappa 4.500, steps 40, contraction 0.6364, predicted 0.6364
  eta 11.00 eV: kappa 18.000, steps 159, contraction 0.8947, predicted 0.8947
\end{verbatim}
